# Weighting potential and late signal rise in a point-contact germanium detector: a program that tests the result

```python
"""Point-contact germanium detector as concentric hemispheres.
Result under test: the signal charge of a hole-electron pair (charge q each) is
    S = q [w(r_hole) - w(r_electron)],  w(r) = (1/r - 1/b) / (1/a - 1/b),
so S reaches q/2 only when r_hole <= 2ab/(a+b) < 2a.
a: contact radius, b: outer electrode radius, r: distance from contact centre,
w: weighting potential (1 on the contact, 0 on the outer electrode).
Mesh lengths are in mm; drift and bias calculations use SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, solve_bvp, solve_ivp
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import splu

# Rough typical values for a p-type point-contact detector
a, b = 2.0, 30.0                 # mm
eps_ge = 16.0                    # relative permittivity
acceptors = 1e16                 # m^-3
bias = 2500.0                    # V
temperature = 85.0               # K
mobility = 4.0                   # m^2/Vs, both carriers
v_sat = 1e5                      # m/s, both carriers
deposit_eV, pair_eV = 1e6, 3.0
trap_life = 1e-4                 # s
breakdown = 1e7                  # V/m, rough scale
eps = eps_ge * const.epsilon_0


def weight(r, outer=b):
    return (1 / r - 1 / outer) / (1 / a - 1 / outer)


def half_radius(outer=b):
    return 2 * a * outer / (a + outer)


class Mesh:
    """Finite volumes in r and polar angle; germanium at angle < pi/2.
    The other half is a medium of permittivity eps_out, grounded at r = outer.
    A contact on the far side of the plane shows the crystal a flat disc."""

    def __init__(self, shape, eps_out, outer=b, n_angle=80):
        rf = np.concatenate([np.geomspace(0.05 * a, a, 61),
                             np.geomspace(a, outer, 141)[1:]])
        rc = (rf[1:] + rf[:-1]) / 2
        tf = np.linspace(0, np.pi, n_angle + 1)
        tc = (tf[1:] + tf[:-1]) / 2
        crystal = tc < np.pi / 2
        perm = np.ones((rc.size, 1)) * np.where(crystal, eps_ge, eps_out)
        side = crystal if shape == "hemisphere" else ~crystal
        metal = (rc[:, None] < a) & side[None, :]
        perm[metal] = 1e12       # no potential drop inside metal half-cells
        band = np.cos(tf[:-1]) - np.cos(tf[1:])
        inner = rf[1:-1]
        g_r = 2 * np.pi * inner[:, None]**2 * band / (
            (inner - rc[:-1])[:, None] / perm[:-1]
            + (rc[1:] - inner)[:, None] / perm[1:])
        step = (rc * (tf[1] - tf[0]) / 2)[:, None]
        g_t = (np.pi * (rf[1:]**2 - rf[:-1]**2)[:, None] * np.sin(tf[1:-1])
               / (step * (1 / perm[:, :-1] + 1 / perm[:, 1:])))
        index = np.arange(perm.size).reshape(perm.shape)
        i = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
        j = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
        g = np.concatenate([g_r.ravel(), g_t.ravel()])
        links = csr_matrix((np.concatenate([g, g]),
                            (np.concatenate([i, j]), np.concatenate([j, i]))),
                           shape=(perm.size, perm.size))
        ground = np.zeros(perm.shape)
        ground[-1] = 2 * np.pi * outer**2 * band * perm[-1] / (outer - rc[-1])
        total = np.asarray(links.sum(axis=1)).ravel() + ground.ravel()
        free = np.flatnonzero(~metal.ravel())
        fixed = np.flatnonzero(metal.ravel())
        rows = links[free]
        self.to_metal = np.asarray(rows[:, fixed].sum(axis=1)).ravel()
        self.lu = splu((diags(total[free]) - rows[:, free]).tocsc())
        phi = np.ones(perm.size)
        phi[free] = self.lu.solve(self.to_metal)
        self.cap = self.to_metal @ (1 - phi[free])   # in units eps0 * mm
        self.phi, self.r, self.free = phi.reshape(perm.shape), rc, free
        self.n_crystal, self.index = int(crystal.sum()), index

    def half(self, column):
        keep = self.r > 0.5 * a
        return np.interp(-0.5, -self.phi[keep, column], self.r[keep])

    def induced(self, i_r, i_t):
        """Charge on the grounded contact from a unit ring charge (Gauss)."""
        source = np.zeros(self.free.size)
        source[np.searchsorted(self.free, self.index[i_r, i_t])] = 1.0
        return -self.to_metal @ self.lu.solve(source)


# Weighting potential, capacitance and induced charge: closed flat face
ideal = Mesh("hemisphere", 1e-6)
face_col = ideal.n_crystal - 1
outside = ideal.r > a
for col in (0, face_col // 2, face_col):
    err = ideal.phi[outside, col] - weight(ideal.r[outside])
    assert np.max(np.abs(err)) < 1e-3
    assert abs(ideal.half(col) / half_radius() - 1) < 2e-3
cap = 2 * np.pi * eps / (1e3 / a - 1e3 / b)
cap_mesh = ideal.cap * const.epsilon_0 * 1e-3
assert abs(cap_mesh / cap - 1) < 2e-3
for radius in (2.5, 4.0, 10.0, 20.0):
    k = int(np.argmin(np.abs(ideal.r - radius)))
    for col in (5, 30):
        assert abs(ideal.induced(k, col) + weight(ideal.r[k])) < 1e-3
k_ring = int(np.argmin(np.abs(ideal.r - 4.0)))
ring_charge = ideal.induced(k_ring, 30)

# Distant outer electrode
far_b = 100 * a
far = Mesh("hemisphere", 1e-6, outer=far_b)
far_half = far.half(20)
assert abs(far_half / half_radius(far_b) - 1) < 3e-3
assert half_radius() < far_half < 2 * a

# Vacuum above the face, and a flat disc contact.
# Face values are read in the row of cells just below the face. The mesh makes
# the half-charge distances of the disc contacts 1 to 1.5 % too small.
leaky = Mesh("hemisphere", 1.0)
disc = Mesh("disc", 1e-6)
disc_vac = Mesh("disc", 1.0)
for col in (0, face_col):
    assert abs(leaky.half(col) / half_radius() - 1) < 0.05
    assert leaky.half(col) < half_radius() * 1.001
for m in (ideal, far, leaky, disc, disc_vac):
    far_cells = m.r > a
    excess = m.phi[far_cells] - (a / m.r[far_cells])[:, None]
    assert excess.max() < 1e-3   # mesh error allowed at the contact
# The outer electrode shifts the disc potential by its far value 2a/(pi b)
angle = np.pi / 4 * (1 + 2 * a / (np.pi * b))
assert abs(disc.half(0) - a / np.tan(angle)) < 0.03 * a
assert abs(disc.half(face_col) - a / np.sin(angle)) < 0.03 * a

# Bias field in the depleted crystal (inward, pushes holes to the contact)
am, bm = a * 1e-3, b * 1e-3
source = const.e * acceptors / eps
v_dep = source / 6 * (bm**2 - 3 * am**2 + 2 * am**3 / bm)
A = (bias - source * (bm**2 - am**2) / 6) / (1 / am - 1 / bm)


def field(r):
    return source * r / 3 + A / r**2


def numerical_field(voltage):
    k = source * 1e-6            # V/mm^2
    x = np.linspace(a, b, 400)
    guess = np.vstack([voltage * (x - a) / (b - a),
                       np.full_like(x, voltage / (b - a))])
    sol = solve_bvp(lambda r, y: np.vstack([y[1], k - 2 * y[1] / r]),
                    lambda ya, yb: np.array([ya[0], yb[0] - voltage]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return lambda r: sol.sol(r * 1e3)[1] * 1e3


num = numerical_field(bias)
for r in (am, 5e-3, 15e-3, bm):
    assert abs(num(r) / field(r) - 1) < 1e-4
num_dep = numerical_field(v_dep)
assert abs(num_dep(am) / num_dep(bm)) < 1e-4
assert bias > v_dep

# Drift of both carriers, signal read from the numerical potential
grid = np.linspace(am, bm, 40001)
profile_r = np.concatenate([[a], ideal.r[outside], [b]])
profile_w = np.concatenate([[1.0], ideal.phi[outside, 20], [0.0]])


def event(r0, mu=mobility):
    """r0 in mm; returns hole radius (mm) and time at half signal,
    hole collection time and electron collection time (s)."""
    speed = mu * field(grid) / (1 + mu * field(grid) / v_sat)
    clock = cumulative_trapezoid(1 / speed, grid, initial=0)
    start = np.interp(r0 * 1e-3, grid, clock)
    t = np.linspace(0, clock[-1], 100001)
    hole = np.interp(start - t, clock, grid) * 1e3
    electron = np.interp(start + t, clock, grid) * 1e3
    signal = (np.interp(hole, profile_r, profile_w)
              - np.interp(electron, profile_r, profile_w))
    t_half = np.interp(0.5, signal, t)
    return np.interp(t_half, t, hole), t_half, start, clock[-1] - start


r_start, r_near = 20.0, 6.0
r_at_half, t_half, t_hole, t_electron = event(r_start)
near_half, near_t, near_hole, near_electron = event(r_near)
slow = event(r_start, mobility / 2)
assert t_electron < t_half and slow[3] < slow[1]
assert abs(r_at_half / half_radius() - 1) < 3e-3
assert abs(slow[0] / r_at_half - 1) < 1e-3 and slow[1] > t_half
assert near_electron > near_t and near_half < 0.9 * half_radius()
for r0 in np.linspace(2.5, 29.0, 20):
    assert event(r0)[0] < half_radius() * 1.003

# Charge cloud grown from a compact deposit: size, and mean of w over a
# spherical shell. The initial length of the ionization track is left out, and
# both widths are estimates with the low-field mobility.
charge = deposit_eV / pair_eV * const.e
kT_volt = const.k * temperature / const.e
sigma = np.sqrt(2 * mobility * kT_volt * t_half)
repel = (3 * mobility * charge * t_half / (4 * np.pi * eps)) ** (1 / 3)
grown = solve_ivp(lambda t, R: mobility * charge / (4 * np.pi * eps * R**2),
                  (0, t_half), [5e-5], rtol=1e-8, atol=1e-12).y[0, -1]
assert abs(grown / repel - 1) < 0.01      # starting radius is not zero
cloud = repel * 1e3
nodes, node_w = np.polynomial.legendre.leggauss(40)
rh = half_radius()
shell = np.sqrt(rh**2 + cloud**2 + 2 * rh * cloud * nodes)
assert abs(node_w @ weight(shell) / 2 - 0.5) < 1e-10
assert cloud + 3 * sigma * 1e3 < rh - a


def intrinsic(T, gap):           # cm^-3, rough band parameters
    return 7e18 * (T / 300)**1.5 * np.exp(-gap * const.e / (2 * const.k * T))


n_cold, n_room = intrinsic(temperature, 0.73), intrinsic(300.0, 0.66)
assert n_cold < 1e-6 * acceptors * 1e-6 < n_room
assert field(grid).max() < 0.1 * breakdown

print(f"contact radius a = {a:.1f} mm, outer radius b = {b:.1f} mm")
print(f"relative permittivity = {eps_ge:.0f}")
print(f"acceptor density = {acceptors*1e-6:.1e} cm^-3")
print(f"bias = {bias:.0f} V, temperature = {temperature:.0f} K")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, v_sat = {v_sat*100:.1e} cm/s")
print(f"half-charge radius, formula = {rh:.3f} mm = {rh/a:.3f} a")
print(f"half-charge radius, mesh = {ideal.half(20):.3f} mm")
print(f"distance from contact surface at half = {rh-a:.3f} mm")
print(f"b = 100 a: formula {half_radius(far_b)/a:.4f} a, mesh {far_half/a:.4f} a")
for r in (20.0, 10.0, 6.0, 4.0, 3.0, 2.5):
    mesh_w = np.interp(r, profile_r, profile_w)
    print(f"w({r:.1f} mm): formula {weight(r):.4f}, mesh {mesh_w:.4f}")
print(f"ring charge at {ideal.r[k_ring]:.3f} mm: induced {ring_charge:.4f} q")
print(f"  formula {-weight(ideal.r[k_ring]):.4f} q")
print(f"capacitance: formula {cap*1e12:.3f} pF, mesh {cap_mesh*1e12:.3f} pF")
frac = (rh**3 - a**3) / (b**3 - a**3)
print(f"crystal volume inside half-charge radius = {100*frac:.3f} %")
print(f"full depletion voltage = {v_dep:.0f} V")
print(f"field at contact = {field(am)/100:.0f} V/cm")
print(f"smallest field = {field(grid).min()/100:.0f} V/cm")
print(f"  at r = {grid[np.argmin(field(grid))]*1e3:.1f} mm")
print(f"deposit = {deposit_eV/1e6:.1f} MeV, pair energy = {pair_eV:.1f} eV")
print(f"full charge = {charge*1e15:.1f} fC, half = {charge*5e14:.1f} fC")
print(f"event at {r_start:.0f} mm: electron collected {t_electron*1e9:.1f} ns")
print(f"  half charge at {t_half*1e9:.1f} ns, hole at {r_at_half:.3f} mm")
print(f"  hole collected at {t_hole*1e9:.1f} ns")
print(f"  last half takes {(t_hole-t_half)*1e9:.1f} ns")
print(f"  time share of last half = {100*(1-t_half/t_hole):.1f} %")
print(f"  path share of last half = {100*(rh-a)/(r_start-a):.1f} %")
print(f"half mobility: half charge at {slow[1]*1e9:.1f} ns, {slow[0]:.3f} mm")
print(f"event at {r_near:.0f} mm: half charge at {near_t*1e9:.1f} ns")
print(f"  hole at {near_half:.3f} mm, collected at {near_hole*1e9:.1f} ns")
print(f"  electron collected at {near_electron*1e9:.1f} ns")
print(f"vacuum leakage: axis {leaky.half(0):.3f}, face {leaky.half(face_col):.3f} mm")
print(f"flat disc: axis {disc.half(0):.3f}, face {disc.half(face_col):.3f} mm")
print(f"  formula: axis {a/np.tan(angle):.3f}, face {a/np.sin(angle):.3f} mm")
print(f"disc + vacuum: axis {disc_vac.half(0):.3f}, face {disc_vac.half(face_col):.3f} mm")
print(f"diffusion width at half charge = {sigma*1e3:.3f} mm")
print(f"self-repulsion radius (upper estimate) = {cloud:.3f} mm")
print(f"trapping: lifetime {trap_life*1e6:.0f} us, loss {100*t_hole/trap_life:.2f} %")
print(f"peak field / rough breakdown field = {field(grid).max()/breakdown:.3f}")
print(f"thermal carriers: {n_cold:.1e} cm^-3 at {temperature:.0f} K")
print(f"  {n_room:.1e} cm^-3 at 300 K")
print("all assertions hold")
```

Output:

```
contact radius a = 2.0 mm, outer radius b = 30.0 mm
relative permittivity = 16
acceptor density = 1.0e+10 cm^-3
bias = 2500 V, temperature = 85 K
mobility = 40000 cm2/Vs, v_sat = 1.0e+07 cm/s
half-charge radius, formula = 3.750 mm = 1.875 a
half-charge radius, mesh = 3.750 mm
distance from contact surface at half = 1.750 mm
b = 100 a: formula 1.9802 a, mesh 1.9801 a
w(20.0 mm): formula 0.0357, mesh 0.0357
w(10.0 mm): formula 0.1429, mesh 0.1429
w(6.0 mm): formula 0.2857, mesh 0.2857
w(4.0 mm): formula 0.4643, mesh 0.4643
w(3.0 mm): formula 0.6429, mesh 0.6429
w(2.5 mm): formula 0.7857, mesh 0.7856
ring charge at 3.974 mm: induced -0.4677 q
  formula -0.4677 q
capacitance: formula 1.907 pF, mesh 1.907 pF
crystal volume inside half-charge radius = 0.166 %
full depletion voltage = 1675 V
field at contact = 4421 V/cm
smallest field = 550 V/cm
  at r = 9.7 mm
deposit = 1.0 MeV, pair energy = 3.0 eV
full charge = 53.4 fC, half = 26.7 fC
event at 20 mm: electron collected 126.0 ns
  half charge at 224.4 ns, hole at 3.750 mm
  hole collected at 243.9 ns
  last half takes 19.5 ns
  time share of last half = 8.0 %
  path share of last half = 9.7 %
half mobility: half charge at 286.4 ns, 3.750 mm
event at 6 mm: half charge at 38.6 ns
  hole at 2.875 mm, collected at 48.1 ns
  electron collected at 321.9 ns
vacuum leakage: axis 3.737, face 3.702 mm
flat disc: axis 1.846, face 2.699 mm
  formula: axis 1.871, face 2.739 mm
disc + vacuum: axis 1.886, face 2.774 mm
diffusion width at half charge = 0.115 mm
self-repulsion radius (upper estimate) = 0.432 mm
trapping: lifetime 100 us, loss 0.24 %
peak field / rough breakdown field = 0.044
thermal carriers: 2.4e-04 cm^-3 at 85 K
  2.0e+13 cm^-3 at 300 K
all assertions hold
```
